# Slope of the Lindhard function at $q=2k_F$ from tetrahedra and smearing: a numerical check

```python
# Static Lindhard function of empty-lattice electrons: tetrahedra versus Fermi smearing.
# chi(q) = -N(EF) F(x), x = q/(2kF), F = 1/2 + (1-x^2)/(4x) ln|(1+x)/(1-x)|, mu = EF fixed.
# Cubic Gamma-centred mesh, spacing h; lattice units h = 1, energy = k^2; M = kF/h = 1/eta,
# X = x M = q/(2h), t = kB T/EF. Under test: the slope at x = 1 is cut off as 1/2 - ln(2/w0)/2,
#  tetrahedra (principal-value form): w0 = r0 eta^2/2, plus -(eta/4)(ln(pi r0 eta) - 1) for integer M,
#  smearing:   w0 = pi exp(-gamma) t/4, plus -pi^2 t^2/32; mesh aliasing ~ exp(-pi^2 t M).
# g = piecewise-linear interpolant of k^2, alpha(r) = area of g(a)+g(b) <= r.
import itertools
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import quad
from scipy.constants import hbar, m_e, e as qe, k as kB
pi, ln, gam = np.pi, np.log, np.euler_gamma

def Lg(x): return ln(abs(1+x)/max(abs(1-x), 1e-300))
def F(x): return 0.5 + (1-x*x)/(4*x)*Lg(x)
def dF(x): return 1/(2*x) - (1+x*x)/(4*x*x)*Lg(x)
def slog(d): return np.log(np.where(d == 0, 1.0, np.abs(d)))
def sinv(d): return np.where(d == 0, 0.0, 1/np.where(d == 0, 1.0, d))
PHI = (lambda d: d*d*slog(d)/2, lambda d: d*slog(d)+d/2, lambda d: slog(d)+1.5, sinv)
PSI = (lambda d: d*slog(d), lambda d: slog(d)+1, sinv, lambda d: -sinv(d)**2)

def divdiff(d, fs):
    d = np.sort(np.where(np.abs(d) < 1e-9, 0.0, d), axis=1)
    tab = fs[0](d)
    for k, fact in ((1, 1), (2, 2), (3, 6)):
        gap = d[:, k:]-d[:, :-k]; ok = gap > 1e-9
        tab = np.where(ok, (tab[:, 1:]-tab[:, :-1])/np.where(ok, gap, 1.0),
                       fs[k]((d[:, k:]+d[:, :-k])/2)/fact)
    return tab[:, 0]

def volume(v):
    a, b, c = (v[:, i, :3]-v[:, 0, :3] for i in (1, 2, 3))
    return np.abs(np.einsum('ij,ij->i', a, np.cross(b, c)))/6

def cut_below(v, val, level):
    o = np.argsort(val, axis=1)
    val = np.take_along_axis(val, o, 1); v = np.take_along_axis(v, o[:, :, None], 1)
    nin = (val < level).sum(1); out = [v[nin == 4]]
    for n in (1, 2, 3):
        w, s = v[nin == n], val[nin == n]
        P = lambda a, b: w[:, a] + ((level-s[:, a])/(s[:, b]-s[:, a]))[:, None]*(w[:, b]-w[:, a])
        if n == 1:
            out.append(np.stack([w[:, 0], P(0, 1), P(0, 2), P(0, 3)], 1)); continue
        pr = ([w[:, 0], P(0, 2), P(0, 3), w[:, 1], P(1, 2), P(1, 3)] if n == 2 else
              [w[:, 0], w[:, 1], w[:, 2], P(0, 3), P(1, 3), P(2, 3)])
        out += [np.stack(pr[i:i+4], 1) for i in range(3)]
    out = np.concatenate(out)
    return out[volume(out) > 1e-12]

def occupied(M, Q=0.0):   # vertex columns: kx, ky, kz, e(k), e(k + Q z)
    L = int(np.ceil(M))+1; r = np.arange(-L, L, dtype=float)
    o = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
    o = o[np.minimum(o**2, (o+1)**2).sum(1) < M*M]
    tets = []
    for perm in itertools.permutations(range(3)):
        path = [o]
        for a in perm: path.append(path[-1]+np.eye(3)[a])
        tets.append(np.stack(path, 1))
    v = np.concatenate(tets); en = (v**2).sum(2); en2 = ((v+np.array([0, 0, Q]))**2).sum(2)
    return cut_below(np.concatenate([v, en[..., None], en2[..., None]], 2), en, M*M)

def tetra(v, M, X, qhat=(0, 0, 1.0)):
    d = v[:, :, :3]@np.array(qhat)+X; w = 6*volume(v)
    val = (w*divdiff(d, PHI)).sum()/(4*pi*X*M)
    return val, -val*M/X + (w*divdiff(d, PSI)).sum()/(4*pi*X)

def alpha_table(nmax):
    L = int(np.sqrt(nmax))+2; i, j = (a.ravel() for a in np.meshgrid(np.arange(L), np.arange(L)))
    e0, p, q = i*i+j*j, 2*i+1, 2*j+1; jump = np.zeros(2*L*L+2)
    for sh, sg in ((0, 1), (p, -1), (q, -1), (p+q, 1)): np.add.at(jump, e0+sh, sg*4.0/(p*q))
    a2 = np.cumsum(jump)[:nmax+1]; a1 = np.cumsum(a2)-a2
    return np.cumsum(a1+a2/2)-(a1+a2/2), a1, a2

def ginv(y):
    l = np.floor(np.sqrt(y)); return l+(y-l*l)/(2*l+1)

def section(M, X):   # cross-section formula for q along z
    E = M*M; n0 = int(E); a0, a1, a2 = alpha_table(n0); zp = ginv(E-np.arange(n0+1.0))
    z = np.unique(np.concatenate([zp, -zp, np.arange(-int(zp[0]), int(zp[0])+1.0)]))
    zm = (z[1:]+z[:-1])/2; l = np.floor(np.abs(zm)); s = np.sign(zm)*(2*l+1)
    r = E-l*l-(2*l+1)*(np.abs(zm)-l); n = np.clip(np.floor(r).astype(int), 0, n0)
    rho = r-n+s*(X+zm); u = z+X; dl = np.diff(slog(u)); du = np.diff(z)
    P0, P1, P2 = a0[n]+a1[n]*rho+a2[n]*rho**2/2, -s*(a1[n]+a2[n]*rho), a2[n]*s*s/2
    val = (P0*dl+P1*du+P2*du*(zm+X)).sum()/(4*pi*X*M)
    return val, -val*M/X-(P1*dl+2*P2*du).sum()/(4*pi*X)

def fermi(a, T): return 0.5*(1-np.tanh(a/(2*T)))
def ratio(a, D, T):
    small = np.abs(D) < 1e-6*T; fm = fermi(a+D/2, T)
    return np.where(small, -fm*(1-fm)/T, (fermi(a+D, T)-fermi(a, T))/np.where(small, 1.0, D))
def mesh(M, x, t):
    T, X = t*M*M, x*M; K = int(np.sqrt(M*M+36*T))+1; i = np.arange(-K, K+1)
    rho = (i[:, None]**2+i[None, :]**2).ravel(); rho, cnt = np.unique(rho[rho <= K*K], return_counts=True)
    z = np.arange(-K-int(np.ceil(2*X)), K+1.0)[None, :]
    return -(cnt[:, None]*ratio(rho[:, None]+z*z-M*M, 4*X*(z+X), T)).sum()/(2*pi*M)
def mesh_slope(M, t): return (mesh(M, 1+1e-3*t, t)-mesh(M, 1-1e-3*t, t))/(2e-3*t)
def maldague(x, t, slope=False):
    def f(y):
        s = np.sqrt(1+t*y)
        return (dF(x/s) if slope else s*F(x/s))/(4*np.cosh(y/2)**2)
    b = [max(-1/t, -40.0), (x*x-1)/t, 40.0]
    return sum(quad(f, b[i], b[i+1], epsabs=1e-9 if slope else 1e-12, epsrel=0, limit=300)[0] for i in (0, 1))

# closed form, its slope, constants
for x in (0.3, 0.8):
    assert abs(quad(lambda z: 1-z*z, -1, 1, weight='cauchy', wvar=-x)[0]/(4*x)-F(x)) < 1e-8
assert abs(quad(lambda z: (1-z*z)/(z+1.4), -1, 1)[0]/5.6-F(1.4)) < 1e-10
xs = sp.symbols('x', positive=True)
for xv, sg in ((0.6, 1), (1.3, -1)):
    ex = sp.Rational(1, 2)+(1-xs**2)/(4*xs)*sp.log((1+xs)/(sg*(1-xs)))
    assert abs(float(sp.diff(ex, xs).subs(xs, xv))-dF(xv)) < 1e-12
for d in (1e-5, -1e-5): assert abs(dF(1+d)-0.5+0.5*ln(2/abs(d))) < 2e-4
mean_ln = float(mp.quad(lambda y: mp.log(y)*mp.sech(y/2)**2/2, [0, 1, 5, 20, 80]))
assert abs(mean_ln-ln(pi/2)+gam) < 1e-9
li = np.arange(1, 20001.0); assert abs((2-(2*li+1)*np.log1p(1/li)).sum()-ln(2*pi)+2) < 2e-5
assert abs(8*quad(lambda a: -ln(np.cos(a)), 0, pi/4)[0]-2*pi*ln(2)+4*float(mp.catalan)) < 1e-10
def r0_of(K):
    i, j = np.meshgrid(np.arange(K, dtype=float), np.arange(K, dtype=float))
    e0, p, q = i*i+j*j, 2*i+1, 2*j+1; f = PSI[0]
    S = 4*((f(e0+p+q)-f(e0+p)-f(e0+q)+f(e0))/(p*q)).sum()
    return np.exp(-(S-2*pi*ln(2*K)+4*float(mp.catalan))/pi)
r0 = r0_of(800); assert abs(r0-r0_of(400)) < 1e-5
# single tetrahedron formula against product Gauss quadrature
gx, gw = np.polynomial.legendre.leggauss(24); gx, gw = (gx+1)/2, gw/2
a, b, c = np.meshgrid(gx, gx, gx, indexing='ij'); W = np.einsum('i,j,k->ijk', gw, gw, gw)*(1-a)**2*(1-b)
for D in ([1, 1.7, 2.9, 0.6], [1, 1, 2, 2], [1, 3, 3, 3.0]):
    Dv = D[0]+(D[1]-D[0])*a+(D[2]-D[0])*(1-a)*b+(D[3]-D[0])*(1-a)*(1-b)*c
    Da = np.array([D], float)
    assert abs((W/Dv).sum()-divdiff(Da, PHI)[0]) < 1e-10 and abs((W/Dv**2).sum()+divdiff(Da, PSI)[0]) < 1e-10
# folded bands from a real-space-grid Hamiltonian: 4^3 mesh, M = 2.5, q = 5h, 125 bands;
# without matrix elements the sum does not converge but grows with the number of bands
g5 = np.array(list(itertools.product(range(-2, 3), repeat=3))); U = np.exp(2j*pi*(g5@g5.T)/5)/np.sqrt(125)
bands = {k: np.linalg.eigh((U*((np.array(k)+4*g5)**2).sum(1))@U.conj().T)
         for k in itertools.product(range(-2, 2), repeat=3)}
fold = bare = 0.0
for k, (en, u) in bands.items():
    kz = (k[2]+5+2) % 4-2; n0 = (k[2]+5-kz)//4; en2, u2 = bands[(k[0], k[1], kz)]
    m2 = np.abs(u2.conj().T@(np.exp(2j*pi*n0*g5[:, 2]/5)[:, None]*u))**2
    R = -ratio(en[None, :]-6.25, en2[:, None]-en[None, :], 0.5)/(2*pi*2.5)
    fold += (m2*R).sum(); bare += R.sum()
assert abs(fold-mesh(2.5, 1.0, 0.08)) < 1e-9 and bare > 2*fold
print(f"fold test F(1): bands {fold:.8f}, extended {mesh(2.5,1.0,0.08):.8f}, no matrix elements {bare:.4f}")
# tetrahedra: Rath-Freeman double cut at mesh q, cross-section formula, errors,
# artefacts of the principal-value form
for Q in (3.0, 8.0, 11.0):
    v = occupied(5, Q); w = cut_below(v, -v[:, :, 4], -25.0)
    rf = (6*volume(w)*divdiff((w[:, :, 4]-w[:, :, 3])/(2*Q), PHI)).sum()/(4*pi*(Q/2)*5)
    assert abs(rf-tetra(v, 5, Q/2)[0]) < 1e-6
print(f"M=5, x=1.1: Rath-Freeman {rf:.8f}, principal value {tetra(v,5,5.5)[0]:.8f}, exact {F(1.1):.8f}")
v10 = occupied(10)
for X in (4.3, 7.7, 10.0, 12.5): assert np.allclose(tetra(v10, 10, X), section(10, X), rtol=0, atol=1e-6)
deficit = 1-volume(v10).sum()/(4*pi*1000/3); assert abs(deficit/0.0075-1) < 0.1
print(f"M=10 volume deficit {deficit:.5f}, predicted {0.75/10**2:.5f}")
for x in (0.5, 0.75, 1.25, 1.5):
    assert abs(tetra(v10, 10, 10*x, np.array([1, 2, 3])/np.sqrt(14))[0]-F(x)) < 0.01
    for M in (10, 20, 40): assert abs(section(M, x*M)[0]-F(x)) < 1/M**2
err, pre = section(40, 60.0)[0]-F(1.5), -Lg(1.5)/(12*1600); assert abs(err/pre-1) < 0.05
print(f"M=40, x=1.5: delta F {err:.4e}, predicted {pre:.4e}")
got = tetra(v10, 10, 8+1e-7)[1]-tetra(v10, 10, 8+1e-5)[1]; a36 = alpha_table(40)[1][36]
assert abs(got/(a36*ln(100)/(16*pi))-1) < 0.02
print(f"(001) M=10 l=8: log weight in F' {got/ln(100):.5f}, predicted {a36/(16*pi):.5f}, alpha'(36) {a36:.4f}")
X0, S = (15+25/11)/np.sqrt(3), np.sqrt(3)/2*(8/11)**2; q111 = np.ones(3)/np.sqrt(3)
got = tetra(v10, 10, X0+1e-7, q111)[0]-tetra(v10, 10, X0+1e-5, q111)[0]
assert abs(got/(S*ln(100)/(40*pi*X0))-1) < 0.02
print(f"(111) M=10 x={X0/10:.5f} S={S:.4f} h^2: log weight in F {got/ln(100):.4e}, predicted {S/(40*pi*X0):.4e}")
Xt = float(ginv(20.5**2)); st, lead = section(20.5, Xt)[1], 0.5-0.5*ln(4*20.5**2/r0)
assert abs(st-lead) < 0.5/20.5 and abs((1-Xt/20.5)*8*20.5**2-1) < 0.05
print(f"M=20.5: 1-x_tip {1-Xt/20.5:.4e}, F'(x_tip) {st:.4f}, leading form {lead:.4f}")
# smearing
smear_asym = lambda t: 0.5-0.5*ln(8*np.exp(gam)/(pi*t))-pi**2*t*t/32
for t in (0.02, 0.05): assert abs(maldague(1.0, t, True)-smear_asym(t)) < 0.05*t*t
for x in (0.5, 1.0, 1.3): assert abs(mesh(20, x, 0.1)-maldague(x, 0.1)) < 1e-6
assert abs(mesh_slope(20, 0.1)-maldague(1.0, 0.1, True)) < 1e-4
al = [max(abs(mesh(20, x, t)-maldague(x, t)) for x in np.linspace(0.95, 1.05, 21)) for t in (0.02, 0.05)]
assert abs(ln(al[1]/al[0])+0.6*pi**2) < 2   # tolerance leaves room for algebraic prefactors
print(f"M=20 aliasing in F: tM=0.4 {al[0]:.2e}, tM=1 {al[1]:.2e}, ln ratio {ln(al[1]/al[0]):.2f}, exponent {-0.6*pi**2:.2f}")
cs = pi*np.exp(-gam)/4
print(f"r0 = {r0:.5f}, r0/2 = {r0/2:.5f}, <ln|y|> = {mean_ln:.5f}, pi exp(-gamma)/4 = {cs:.5f}")
print("mesh N, M | tetra F(1), F'(1), asymptote | smear t=1/M F(1), F'(1), Maldague, asymptote")
row = {}
for M in (5, 10, 20, 40, 80):
    h = 1/M; ft, st = section(M, float(M)); at = 0.5-0.5*ln(4/(r0*h*h))-h/4*(ln(pi*r0*h)-1)
    fs, ss, sm = mesh(M, 1.0, h), mesh_slope(M, h), maldague(1.0, h, True)
    assert abs(st-at) < 0.5*h*h*ln(4/h**2) and abs(ft-0.5) < 0.5*h*h*ln(4/h**2) and abs(ss-sm) < 2e-3
    row[M] = (ft, st, fs, ss)
    print(f"{round(1.6*M):4d}{M:4d} | {ft:.5f} {st:.4f} {at:.4f} | {fs:.5f} {ss:.4f} {sm:.4f} {smear_asym(h):.4f}")
dt, ds = row[80][1]-row[40][1], row[80][3]-row[40][3]
assert abs(dt+ln(2)) < 0.03 and abs(ds+ln(2)/2) < 0.01
print(f"slope change M=40->80: tetra {dt:.4f} (-ln2 {-ln(2):.4f}), smear {ds:.4f} ({-ln(2)/2:.4f})")
tm = r0/800/cs; bad, good = mesh_slope(20, tm), maldague(1.0, tm, True); assert abs(bad-good) > 1
print(f"M=20, t={tm:.3e} matching tetra w0: mesh F'(1) {bad:.3f}, converged {good:.3f}")
for x in (0.5, 0.9, 0.99, 1.0, 1.01, 1.1, 1.5):
    print(f"M=20 x={x:.2f}: F exact {F(x):.5f}, tetra {section(20,20*x)[0]:.5f}, smear t=0.05 {mesh(20,x,0.05):.5f}")
# SI example, 32^3 mesh
kF = 1.0e10; alat = 2*pi/(1.6*kF); EF = (hbar*kF)**2/(2*m_e); N0 = m_e*kF/(pi*hbar)**2; M = 20
print(f"kF = {kF:.3e} 1/m, a = {alat:.4e} m, n = {kF**3/(3*pi**2):.4e} 1/m^3, electrons/cell = {kF**3/(3*pi**2)*alat**3:.4f}")
print(f"EF = {EF:.4e} J = {EF/qe:.4f} eV, N(EF) = {N0:.4e} 1/(J m^3), h = {kF/M:.3e} 1/m")
print(f"kB T = {EF/M:.4e} J = {EF/M/qe:.4f} eV, T = {EF/M/kB:.0f} K")
print(f"chi(2kF): exact {-N0*F(1.0):.4e}, tetra {-N0*row[M][0]:.4e}, smear {-N0*row[M][2]:.4e} 1/(J m^3)")
print(f"dchi/dq(2kF): tetra {-N0*row[M][1]/(2*kF):.4e}, smear {-N0*row[M][3]/(2*kF):.4e} 1/(J m^2)")
wt, ws = r0/(2*M*M), cs/M
print(f"w0: tetra {wt:.3e}, smear {ws:.3e}, ratio {ws/wt:.1f}")
print(f"delta q = 2 kF w0: tetra {2*kF*wt:.3e} 1/m, smear {2*kF*ws:.3e} 1/m")
print(f"M for smearing t=1/M to reach the tetra w0: {cs/wt:.0f}, k-point factor {(cs/wt/M)**3:.2e}")
print("checks complete")
```

Printed output:

```
fold test F(1): bands 0.52593807, extended 0.52593807, no matrix elements 20.8226
M=5, x=1.1: Rath-Freeman 0.34103041, principal value 0.34103041, exact 0.35469325
M=10 volume deficit 0.00750, predicted 0.00750
M=40, x=1.5: delta F -8.3828e-05, predicted -8.3825e-05
(001) M=10 l=8: log weight in F' 0.06411, predicted 0.06410, alpha'(36) 3.2221
(111) M=10 x=0.99724 S=0.4581 h^2: log weight in F 3.6675e-04, predicted 3.6552e-04
M=20.5: 1-x_tip 2.9744e-04, F'(x_tip) -3.8776, leading form -3.8703
M=20 aliasing in F: tM=0.4 1.85e-04, tM=1 5.47e-07, ln ratio -5.82, exponent -5.92
r0 = 0.26888, r0/2 = 0.13444, <ln|y|> = -0.12563, pi exp(-gamma)/4 = 0.44097
mesh N, M | tetra F(1), F'(1), asymptote | smear t=1/M F(1), F'(1), Maldague, asymptote
   8   5 | 0.46949 -2.2950 -2.3204 | 0.50885 -1.0741 -1.0741 -1.0730
  16  10 | 0.49088 -3.0578 -3.0657 | 0.50209 -1.4105 -1.4104 -1.4103
  32  20 | 0.49736 -3.7912 -3.7936 | 0.50052 -1.7547 -1.7546 -1.7546
  64  40 | 0.49925 -4.5077 -4.5084 | 0.50013 -2.1007 -2.1006 -2.1006
 128  80 | 0.49979 -5.2144 -5.2146 | 0.50003 -2.4471 -2.4470 -2.4470
slope change M=40->80: tetra -0.7066 (-ln2 -0.6931), smear -0.3464 (-0.3466)
M=20, t=7.622e-04 matching tetra w0: mesh F'(1) -10.134, converged -3.846
M=20 x=0.50: F exact 0.91198, tetra 0.91124, smear t=0.05 0.91058
M=20 x=0.90: F exact 0.65540, tetra 0.65439, smear t=0.05 0.64907
M=20 x=0.99: F exact 0.52660, tetra 0.52478, smear t=0.05 0.51804
M=20 x=1.00: F exact 0.50000, tetra 0.49736, smear t=0.05 0.50052
M=20 x=1.01: F exact 0.47361, tetra 0.47200, smear t=0.05 0.48306
M=20 x=1.10: F exact 0.35469, tetra 0.35383, smear t=0.05 0.36023
M=20 x=1.50: F exact 0.16470, tetra 0.16437, smear t=0.05 0.16553
kF = 1.000e+10 1/m, a = 3.9270e-10 m, n = 3.3774e+28 1/m^3, electrons/cell = 2.0453
EF = 6.1043e-19 J = 3.8100 eV, N(EF) = 8.2992e+46 1/(J m^3), h = 5.000e+08 1/m
kB T = 3.0521e-20 J = 0.1905 eV, T = 2211 K
chi(2kF): exact -4.1496e+46, tetra -4.1277e+46, smear -4.1539e+46 1/(J m^3)
dchi/dq(2kF): tetra 1.5732e+37, smear 7.2813e+36 1/(J m^2)
w0: tetra 3.361e-04, smear 2.205e-02, ratio 65.6
delta q = 2 kF w0: tetra 6.722e+06 1/m, smear 4.410e+08 1/m
M for smearing t=1/M to reach the tetra w0: 1312, k-point factor 2.82e+05
checks complete
```
